# Fowler-Nordheim Charging of a Charge-Trap Cell at Constant Gate Bias

A charge-trap memory cell can be programmed by a positive gate pulse that pulls electrons from the silicon channel through a thin oxide into a nitride layer. The stored electrons screen the channel from the gate, so the field that drives the current falls as the cell fills. Because the tunnelling current depends exponentially on that field, charging slows over many decades of time. To predict the threshold shift from pulse height and length, one needs the time law of this self-limiting process.

## Stack, signs and assumptions

The planar stack consists of a tunnel oxide (thickness \(d_t\), permittivity \(\varepsilon_t\)), a nitride (\(d_n,\varepsilon_n\)) and a blocking layer (\(d_b,\varepsilon_b\)). The voltage across it is

\[
V=V_G-V_{FB}-\psi_s ,
\]

the gate bias less the flat-band voltage of the empty cell and the surface potential of the silicon. All three are held constant, so \(V\) is constant.

The field \(F>0\) is the magnitude of the tunnel-oxide field, which points from gate to channel and pushes electrons towards the gate. Captured electrons form a sheet of charge \(-\sigma\) per area, \(\sigma\ge 0\), at a fixed depth \(s\) in the nitride measured from the tunnel oxide. Every injected electron is captured there, and none leaves.

## The tunnelling current

At the silicon surface the oxide barrier stands a height \(\phi\) (an energy) above the emitter's Fermi level. An electron whose normal energy lies \(w\) below the Fermi level sees the barrier \(\phi+w-eFx\). If this reaches zero inside the oxide, the barrier is triangular. With oxide mass \(m\), the WKB transmission is

\[
T(w)=\exp\!\left[-\frac{2\sqrt{2m}}{\hbar}\int_0^{(\phi+w)/eF}\!\!\sqrt{\phi+w-eFx}\;dx\right]
=\exp\!\left[-\frac{4\sqrt{2m}\,(\phi+w)^{3/2}}{3\hbar eF}\right],
\]

since the integral equals \(\tfrac23(\phi+w)^{3/2}/(eF)\).

The emitter is taken as a free-electron gas of mass \(m_0\) at zero temperature, and the transmission is assumed to depend on normal energy alone. The current density is \(e\) times the sum of \(v_xT\) over occupied states, with density \(2/(2\pi)^3\) including spin. Here \(v_x\,dk_x=dE_x/\hbar\), and the occupied transverse states fill a disc of area \(2\pi m_0w/\hbar^2\) in wave-vector space. Hence

\[
J=\frac{2e}{8\pi^3}\,\frac1\hbar\,\frac{2\pi m_0}{\hbar^2}\int_0^\infty wT(w)\,dw
=\frac{em_0}{2\pi^2\hbar^3}\int_0^\infty wT(w)\,dw .
\]

A silicon inversion layer is not such a gas. At the fields used below its electrons sit in subbands a few tenths of an electronvolt above the band edge at the surface, with the Fermi level only about 0.1 eV above the lowest one. The metal-like supply is therefore an approximation: the shallow filling changes the prefactor, and the raised levels lower the barrier and so change the exponent as well. For a deeply filled emitter the upper limit may be infinite, because deep electrons hardly tunnel. For the same reason \((\phi+w)^{3/2}\approx\phi^{3/2}+\tfrac32\phi^{1/2}w\), which gives

\[
T\approx e^{-B/F}e^{-cw},\qquad
B=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar e},\qquad
c=\frac{2\sqrt{2m\phi}}{\hbar eF}=\frac{3B}{2\phi F}.
\]

With \(\int_0^\infty we^{-cw}dw=1/c^2=\hbar^2e^2F^2/(8m\phi)\), the Fowler-Nordheim law follows:

\[
J=AF^2e^{-B/F},\qquad A=\frac{e^3m_0}{16\pi^2\hbar m\phi}.
\]

The next term in the exponent is \(-\tfrac38(B/F)(w/\phi)^2\). Its average with weight \(we^{-cw}\), for which \(\langle w^2\rangle=6/c^2\), is \(-F/B\). This is the leading relative error of the linearization. In the example below it is \(-0.044\) at the start; the full energy integral is 0.960 times the formula, the difference being of second order in \(F/B\). The time integration that follows is exact for the Fowler-Nordheim law, which is itself an approximation.

## How stored charge lowers the field

Let \(D_1=\varepsilon_tF\) be the displacement magnitude below the sheet and \(D_2\) that above it, both directed towards the channel. Along the outward axis, from channel to gate, the components are \(-D_1\) and \(-D_2\). Gauss's law gives \((-D_2)-(-D_1)=-\sigma\), so

\[
D_2=\varepsilon_tF+\sigma .
\]

Some field lines from the gate end on the stored electrons, and fewer reach the channel. The capacitances per area from the sheet to the channel and to the gate obey

\[
\frac1{C_1}=\frac{d_t}{\varepsilon_t}+\frac{s}{\varepsilon_n},\qquad
\frac1{C_2}=\frac{d_n-s}{\varepsilon_n}+\frac{d_b}{\varepsilon_b}.
\]

Adding the voltage drops gives

\[
V=\frac{\varepsilon_tF}{C_1}+\frac{\varepsilon_tF+\sigma}{C_2}
=LF+\frac{\sigma}{C_2},\qquad
L=d_t+\varepsilon_t\left(\frac{d_n}{\varepsilon_n}+\frac{d_b}{\varepsilon_b}\right).
\]

The length \(L\) is the oxide-equivalent thickness of the whole stack. It does not depend on \(s\), whereas \(C_2\) does. Solving for the field,

\[
F=\frac{V-\sigma/C_2}{L}.
\]

The channel responds to \(D_1\). To restore the same \(F\) with charge \(\sigma\) present, the gate voltage must rise by \(\sigma/C_2\). This is the threshold shift:

\[
\Delta V_T=\frac{\sigma}{C_2}=V-LF .
\]

## Integration in time

Complete capture without loss means \(d\sigma/dt=J\). Differentiating \(F(\sigma)\) at constant \(V\),

\[
\frac{dF}{dt}=-\kappa J=-\kappa AF^2e^{-B/F},\qquad \kappa=\frac1{LC_2}.
\]

Put \(u=1/F\). Then \(du/dt=-F^{-2}dF/dt\), and the factor \(F^2\) cancels:

\[
\frac{du}{dt}=\kappa Ae^{-Bu}.
\]

Multiplying by \(Be^{Bu}\) turns the left side into \(d(e^{Bu})/dt\) and the right side into the constant \(\kappa AB\). With \(u(0)=1/F_0\),

\[
e^{B/F(t)}=e^{B/F_0}+\kappa ABt .
\]

Taking the logarithm after extracting \(e^{B/F_0}\) gives the result

\[
\boxed{\;\frac1{F(t)}=\frac1{F_0}+\frac1B\ln\!\left(1+\frac t{t_0}\right),\qquad
t_0=\frac{e^{B/F_0}}{\kappa AB}=\frac{F_0^2}{\kappa BJ_0}\;}
\]

where \(J_0=AF_0^2e^{-B/F_0}\). For an initially empty cell \(F_0=V/L\).

The tunnelling exponent \(B/F\) grows by \(\ln(1+t/t_0)\), so the current is

\[
J(t)=J_0\left(\frac F{F_0}\right)^2\frac1{1+t/t_0}.
\]

Well after \(t_0\) it falls nearly as \(1/t\), and each further decade of time adds a similar amount of charge.

## Early and late times

For \(t\ll t_0\), \(\ln(1+t/t_0)\approx t/t_0\), and the inverse field grows linearly:

\[
\frac1F-\frac1{F_0}\approx\frac{t}{Bt_0}.
\]

The cell then charges at nearly constant current. For \(t\gg t_0\), the first term of \(e^{B/F_0}+\kappa ABt\) is negligible, so

\[
\frac1F\approx\frac{\ln(\kappa ABt)}B .
\]

This is the logarithmic growth; its slope is \(1/B\) per unit of \(\ln t\). The initial field has dropped out. To see how fast this happens, differentiate the exponential form with respect to \(F_0\) at fixed \(t\):

\[
\frac{\partial F}{\partial F_0}=\left(\frac F{F_0}\right)^2\frac1{1+t/t_0}.
\]

Since \(F_0=V/L\) and \(\Delta V_T=V-LF\),

\[
\frac{\partial\Delta V_T}{\partial V}=1-\left(\frac F{F_0}\right)^2\frac1{1+t/t_0}.
\]

At late times one more volt of bias gives one more volt of threshold shift.

The threshold shift itself is not strictly logarithmic. From \(\Delta V_T=V-L/u\),

\[
\frac{d\Delta V_T}{d\log_{10}t}=\ln10\;\frac{LF^2}{B}\;\frac t{t+t_0}.
\]

The last factor tends to one, but \(F^2\) continues to fall. A straight line in \(\log t\) is therefore a local approximation for \(\Delta V_T\), while \(1/F\) has a constant late slope.

## Pulse sequences

If a pulse starts with charge \(\sigma_i\), the same integration holds with \(F_0\) replaced by \(F_i=(V-\sigma_i/C_2)/L\), also in \(t_0\). At equal \(V\), pulse durations add, because \(e^{B/F}\) grows linearly in time.

In a staircase, each pulse of length \(\tau\) is higher than the last by \(\delta V>0\). If one pulse ends at field \(F_e\), the next starts at \(F_i=F_e+\delta V/L\) and ends at \(F_e'\):

\[
e^{B/F_e'}=e^{B/(F_e+\delta V/L)}+\kappa AB\tau .
\]

A steady state \(F_e'=F_e\) requires

\[
e^{B/F_e}-e^{B/(F_e+\delta V/L)}=\kappa AB\tau .
\]

The left side falls steadily from infinity to zero as \(F_e\) rises, so there is one solution. The map approaches it, because

\[
\frac{dF_e'}{dF_e}=\left(\frac{F_e'}{F_i}\right)^2e^{B/F_i-B/F_e'}
\]

lies between zero and one, as \(F_e'<F_i\). In the steady state \(LF_e\) is the same after every pulse, so \(\Delta V_T\) rises by \(\delta V\) per pulse. This holds while the model's assumptions hold throughout the sequence.

## Worked example

The cell has 5 nm of SiO2, 6 nm of Si3N4 and 15 nm of Al2O3, with relative permittivities 3.9, 7.5 and 9.0. The stack voltage is 15.5 V, and the sheet lies at the nitride/alumina interface, \(s=d_n\). The barrier is 3.1 eV (the nominal conduction-band offset, used for \(\phi\) without the rise of the electron levels in the channel) and the oxide mass \(0.42\,m_0\), which give \(A=1.184\times10^{-6}\) A/V² and \(B=241.6\) MV/cm. The geometry gives

\[
L=5+3.9\left(\frac6{7.5}+\frac{15}{9.0}\right)=14.62\ \text{nm},\qquad
F_0=\frac{15.5\ \text{V}}{14.62\ \text{nm}}=10.60\ \text{MV/cm},
\]

and \(C_2=0.5313\) µF/cm². The initial current density is \(J_0=1.683\times10^{-2}\) A/cm².

The time constant can be read as a charge divided by a current. The field drop \(F_0^2/B=0.465\) MV/cm corresponds to 0.680 V across \(L\), and to 0.361 µC/cm² on \(C_2\). Dividing by \(J_0\) gives \(t_0=21.5\) µs.

For a 1 ms pulse, \(\ln(1+1000/21.46)=3.863\), and

\[
\frac1F=0.09432+\frac{3.863}{241.6}=0.1103\ \text{cm/MV},\qquad F=9.065\ \text{MV/cm}.
\]

The threshold shift is \(15.5-14.62\times0.9065=2.25\) V, with lengths in nm and the field in V/nm. The stored charge is 1.19 µC/cm², or \(7.45\times10^{12}\) electrons per cm².

The two regimes are visible in the numbers. At 1 µs the shift is 0.031 V, and one more volt of bias adds 0.099 V to it; the derivative \(\partial\Delta V_T/\partial V\) is only 0.048 there, because the current rises exponentially over a finite step of 1 V. By 1 s the ideal law gives 4.97 V, and one more volt adds 1.000 V. The slope of \(\Delta V_T\) is 1.12 V per decade at 1 ms and 0.72 V per decade at 1 s, while the late slope of \(1/F\) stays at 0.00953 cm/MV per decade.

As a test, the charging equation was integrated numerically from 0 to 1 s, with fields from a Poisson equation discretized at 0.5 nm spacing. At the sampled times the closed law agreed to a relative error of at most \(3.6\times10^{-10}\) in the field. This confirms the integration and the electrostatics, not the physical assumptions.

## Where the law fails

**End of the triangular barrier.** The law requires \(eFd_t>\phi\), here \(F>6.2\) MV/cm. Setting \(F=\phi/(ed_t)\) in the law gives

\[
t_{\rm end}=t_0\left[\exp\!\left(\frac{Be\,d_t}{\phi}-\frac B{F_0}\right)-1\right]=229\ \text{s}.
\]

Beyond this time electrons tunnel through the full oxide thickness and the current has another form. The formal limit \(F\to0\) is thus outside the model. In this cell other assumptions fail much earlier.

**Finite trap number.** A rough trap density of \(2\times10^{19}\) cm⁻³ over 6 nm can hold 1.92 µC/cm². The ideal law fills 62% of this in 1 ms, reaches it near 22 ms, and would need 2.64 µC/cm² at 1 s. With this trap density the 1 s value is therefore unattainable. If the capture probability falls in proportion to the empty traps, the shift at 1 ms drops from 2.25 to 1.97 V. The scaled slope \(S=B\,d(1/F)/d\ln t\) drops from 0.98 to 0.77, so the logarithmic law itself is being lost. These numbers place all trapped charge at the nitride/alumina interface. If the traps fill evenly through the nitride, the charge acts as a sheet at mid-nitride: the ideal law then fills 52% in 1 ms, reaches the capacity near 0.19 s and would need 2.16 µC/cm² at 1 s, and filling lowers the 1 ms shift from 2.35 to 2.12 V with \(S=0.82\).

**Escape through the blocking layer.** As the tunnel field falls, the blocking field \((\varepsilon_tF+\sigma)/\varepsilon_b\) rises, because the voltage is fixed; at 1 ms it is 5.4 MV/cm. A rough estimate multiplies an attempt rate of \(10^{13}\) s⁻¹ by the triangular-barrier transmission. The barrier is the trap depth plus a 0.7 eV band offset, with mass \(0.3\,m_0\). At the blocking field reached at 1 ms, the highest of the pulse, the escape rate times 1 ms is 1.7 for traps 1.5 eV deep and \(5\times10^{-4}\) for traps 2.0 eV deep. Escape from traps thus breaks the no-leakage assumption within the pulse for the shallower traps and is negligible for the deeper ones. Over 1 s even the deeper traps give about 0.5 at the same field, and about 60 at the 6.4 MV/cm that the ideal law reaches by then. This estimate covers trapped electrons only. Injected electrons can also cross the nitride uncaptured, since the initial drop across it, 3.3 V, exceeds the 0.7 eV offset. With the trap density above, the captured fraction in one pass is 0.70 for an assumed cross-section of \(10^{-13}\) cm² and 0.11 for \(10^{-14}\) cm², which would lower the 1 ms shift to 2.07 V and 1.16 V.

## What changes the time scale and what changes the slope

If the current, or the fraction captured, is multiplied by a constant \(r\), then \(A\) becomes \(rA\) and \(t_0\) becomes \(t_0/r\). At late times

\[
\frac1F\;\to\;\frac1F+\frac{\ln r}{B},
\]

with unchanged slope. Capturing half the electrons lowers the 1 ms shift to 1.90 V. The estimate \(LF^2\ln2/B=0.34\) V for the loss agrees with this.

Several neglected effects act nearly in this way. Each was added alone, with the stack voltage, pulse length and remaining parameters held fixed:

- The image force of a metal-like emitter raises the 1 ms shift to 3.4 V, as a constant factor \(r\approx13\) would; \(S=1.01\).
- Confinement in the channel lifts the lowest electron level by about 0.26 eV at \(F_0\), estimated for a triangular well with half the surface field. This is a low estimate, since the real well is steeper near the surface. Lowering the barrier by this energy, recomputed as the field falls, gives 3.6 V, equivalent to \(r\approx21\), with \(S=1.03\). A self-consistent Hartree well with a hard wall puts the level near 0.36 eV, which gives 4.1 V, \(r\approx75\) and \(S=1.05\).
- Operation at 358 K gives 2.4 V, with \(S=1.00\).

The factors follow from inserting each final field into \(e^{B/F}=e^{B/F_0}+r\kappa ABt\). The first two corrections each exceed 1 V and act in the same direction. With the product of their factors, \(r\approx13\times21\), the ideal law gives about 4.5 V at 1 ms, so with unlimited traps the absolute shift computed from a nominal barrier and mass can be too low by 2 V or more. That shift needs 2.4 µC/cm², more than the 1.92 µC/cm² of the rough trap density above; with trap filling included the two corrections give about 3.6 V and \(S\approx0.25\). The late slope of \(1/F\) is much less sensitive to these corrections, though trap filling does change it. If \(A\) and \(B\) are fitted to measured oxide currents, they already contain part of these effects, and adding the corrections again would count them twice.

Electrostatic details matter less here. Moving the sheet to mid-nitride changes the shift from 2.25 to 2.35 V: \(C_2\) is smaller, while \(L\) is unchanged. The surface potential drifts by about 0.05 V during the pulse, against a stack voltage of 15.5 V.

## Relation to real cells

The layer thicknesses, voltage and pulse length are rough values in the regime of planar charge-trap flash with an alumina blocking layer, and a shift of a few volts is the useful range of such cells. The initial field of 10.6 MV/cm is high: it is close to the rough breakdown field of SiO2, about 10 MV/cm, which thin films can somewhat exceed. With a rough charge to breakdown of 1 C/cm², the injected charge would reach that level after \(8\times10^5\) pulses of 1 ms, each applied to an empty cell. This is not an endurance prediction, since oxide degradation can disable a cell earlier. Real cells break the assumption of complete, permanent capture; for the numbers used here, trap filling alone removes about 0.3 V at 1 ms, and shallow traps would invalidate the result. In cylindrical cells the oxide field varies with radius, and in layered tunnel dielectrics the barrier is not a single triangle; both need a different current law.

## Use in calculation and in fitting

For computation, evaluate \(J_0\), then \(t_0=F_0^2/(\kappa BJ_0)\), and add \(\ln(1+t/t_0)/B\) to \(1/F_0\). The shift is then \(V-LF\). At very early times this subtraction loses digits. For an initially empty cell the equivalent form \(\Delta V_T=Vz/(1+z)\), with \(z=(F_0/B)\ln(1+t/t_0)\), avoids the loss if the logarithm is evaluated by a function that is accurate for small \(t/t_0\).

For fitting data taken at constant bias, plot

\[
y=\frac1{V-\Delta V_T}=\frac1{LF}
\]

against \(\ln t\). At late times the model predicts a straight line of slope \(1/(BL)\). With \(L\) known from the layers, the slope gives \(B\), and the position of the line then gives the product \(\kappa A\), in which current prefactor, capture probability and sheet position cannot be separated. The fit requires a known \(V\), including the flat-band and surface-potential terms. It should be confined to \(t\gg t_0\), to fields above \(\phi/(ed_t)\), and to charges well below trap saturation. In the example cell, with the rough trap density used above, these conditions hardly overlap: the value \(S=0.77\) at 1 ms means that a fit there would give a \(B\) about 30% too large (about 20% if the traps fill evenly through the nitride). The numerical output lists the values for the example.

## Table of computed values

```
Thickness tunnel/nitride/blocking: 5/6/15 nm
Relative permittivities: 3.9, 7.5, 9.0
Stack voltage V: 15.5 V
Barrier: 3.1 eV; oxide mass: 0.42 m0
FN prefactor A: 1.184e-06 A/V^2
FN exponent field B: 241.6 MV/cm
WKB energy integral / FN formula at F0: 0.960
Equivalent thickness L: 14.62 nm
Sheet-to-gate capacitance C2: 0.5313 uF/cm2
Initial field F0: 10.602 MV/cm
Initial current J0: 1.683e-02 A/cm2
Time constant t0: 21.46 us
Late slope of 1/F per decade: 0.009530 cm/MV
t=1e-06 s: F=10.581 MV/cm, 1/F=0.09451 cm/MV, sigma=0.0164 uC/cm2, shift=0.031 V
t=1e-05 s: F=10.427 MV/cm, 1/F=0.09591 cm/MV, sigma=0.1359 uC/cm2, shift=0.256 V
t=1e-04 s: F=9.853 MV/cm, 1/F=0.10150 cm/MV, sigma=0.5820 uC/cm2, shift=1.095 V
t=1e-03 s: F=9.065 MV/cm, 1/F=0.11031 cm/MV, sigma=1.1933 uC/cm2, shift=2.246 V
t=1e+00 s: F=7.204 MV/cm, 1/F=0.13881 cm/MV, sigma=2.6390 uC/cm2, shift=4.968 V
Largest relative error of law against integration: 3.6e-10
Early growth / linear law at 0.1 us: 0.9977
Late growth / logarithmic law, 0.1 to 1 s: 0.99992
Extra shift for 1 V more bias at 1 us: 0.099 V
Extra shift for 1 V more bias at 1 s: 0.99999 V
Shift per decade at 1 ms: 1.121 V
Shift per decade at 1 s: 0.723 V
Field at end of FN regime: 6.20 MV/cm
Time to end of FN regime: 229 s
Ideal log slope B d(1/F)/dln(t) at 1 ms: 0.979
Rough optical permittivity for image force: 2.1
Rough trap density for filling: 2.0e+19 cm^-3
With image force, 1 ms: shift=3.407 V, log slope=1.010
With confinement, 1 ms: shift=3.601 V, log slope=1.034
With 358 K, 1 ms: shift=2.376 V, log slope=1.004
With half capture, 1 ms: shift=1.903 V, log slope=0.959
With trap filling, 1 ms: shift=1.968 V, log slope=0.773
Shift at 1 ms with sheet in mid-nitride: 2.350 V
Subband energy at F0: 0.255 eV
Surface-potential drift during 1 ms: 0.046 V
Stored electrons at 1 ms: 7.45e+12 cm^-2
Filled trap fraction in ideal law at 1 ms: 0.62
Blocking-layer field at 1 ms: 5.43 MV/cm
Rough escape inputs: rate 1e+13 1/s, offset 0.7 eV, mass 0.3 m0
Escape rate x 1 ms, trap depth 1.5 eV: 1.7e+00
Escape rate x 1 ms, trap depth 2.0 eV: 5.2e-04
Rough charge to breakdown: 1 C/cm2
Pulses to reach that charge: 8.4e+05
```
